# Ideal tensile strength of a bonded interface from its binding energy: verification in Python

```python
# Result under test: an interface with binding energy per area
#   E(d) = -W (1 + d/l) exp(-d/l)
# has the peak tensile stress W/(e l), reached at the opening d = l.
# W: work of separation (J/m2), l: scaling length (nm), d: opening (nm).
# Stresses and moduli are in GPa, because 1 J/m2 / 1 nm = 1 GPa.
# The program also sizes effects that this ideal model leaves out.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def energy(d, W, l):
    return -W * (1 + d / l) * np.exp(-d / l)


def stress(d, W, l):
    return W * d / l**2 * np.exp(-d / l)


def slope(function, d, step):
    return (function(d + step) - function(d - step)) / (2 * step)


def numerical_peak(function, l):
    """Largest finite-difference slope of an energy curve."""
    found = minimize_scalar(lambda d: -slope(function, d, 2e-4 * l),
                            bounds=(0, 8 * l), method="bounded",
                            options={"xatol": 1e-8 * l})
    return found.x, -found.fun


# Stress law, peak, area and stiffness, from the energy alone
for W_test, l_test in [(3.0, 0.05), (1.0, 0.08), (5.0, 0.03)]:
    def curve(d):
        return energy(d, W_test, l_test)
    for ratio in (0.3, 1.0, 2.5):
        d_test = ratio * l_test
        assert np.isclose(slope(curve, d_test, 2e-4 * l_test),
                          stress(d_test, W_test, l_test), rtol=1e-6)
    place, height = numerical_peak(curve, l_test)
    assert abs(place / l_test - 1) < 1e-4
    assert np.isclose(height, W_test / (np.e * l_test), rtol=1e-6)
    area = quad(lambda d: slope(curve, d, 2e-4 * l_test),
                0, 40 * l_test, limit=200)[0]
    assert np.isclose(area, W_test, rtol=1e-6)
    step = 2e-3 * l_test
    curvature = (curve(step) - 2 * curve(0.0) + curve(-step)) / step**2
    assert np.isclose(curvature, W_test / l_test**2, rtol=1e-5)

W, l = 3.0, 0.05
peak = W / (np.e * l)
assert abs(peak - 22) < 0.5
work_to_peak = energy(l, W, l) - energy(0.0, W, l)
assert np.isclose(work_to_peak, W * (1 - 2 / np.e))

# Moduli of an isotropic wafer from its compliance matrix
young, poisson = 150.0, 0.2
compliance = (np.eye(3) * (1 + poisson) - poisson) / young
stiffness = np.linalg.inv(compliance)
M = stiffness[0, 0]                                   # uniaxial strain
E_plane = 1 / np.linalg.inv(stiffness[:2, :2])[0, 0]  # plane strain
assert np.isclose(M, young * (1 - poisson)
                  / ((1 + poisson) * (1 - 2 * poisson)))
assert np.isclose(E_plane, young / (1 - poisson**2))

# Elastic layer in series: onset of the jump, and stress at the jump
h_jump = np.e**2 * M * l**2 / W
openings = np.linspace(0, 6 * l, 30001)
for factor, monotonic in [(0.98, True), (1.02, False)]:
    total = openings + factor * h_jump * stress(openings, W, l) / M
    assert bool(np.all(np.diff(total) > 0)) == monotonic
h_thick = 1000.0
near = np.linspace(0, 2 * l, 20001)
total = near + h_thick * stress(near, W, l) / M
stress_at_jump = stress(near[np.argmax(total)], W, l)
assert abs(stress_at_jump / peak - 1) < 1e-4

# Unbonded strip: energy release from a numerical elastic crack solution
half_width = 1000.0
griffith = np.sqrt(E_plane * W / (np.pi * half_width))


def crack_energy(a, load, count=400):
    """Energy released per length by a crack |x| < a under a remote load."""
    half = a / count
    x = -a + half + 2 * half * np.arange(count)
    gap = x[:, None] - x[None, :]
    kernel = -E_plane / (4 * np.pi) * (1 / (gap - half) - 1 / (gap + half))
    opening = np.linalg.solve(kernel, np.full(count, load))
    return 0.5 * load * np.sum(opening) * 2 * half


release = (crack_energy(1.01 * half_width, griffith)
           - crack_energy(0.99 * half_width, griffith)) / (0.04 * half_width)
# The piecewise constant opening has an error of order 1/count
assert abs(release / W - 1) < 0.01
flaw_equal = E_plane * W / (np.pi * peak**2)

# Thermal activation of one independent bond under a constant stress.
# Elastic wafers couple the bonds and suppress such single openings, so
# this does not estimate the strength of a flawless bonded interface.
T, attempt_rate, load_time, bond_area = 300.0, 1e13, 1.0, 0.1
to_eV = 1e-18 / const.e                   # J/m2 times nm2, in eV
kT = const.k * T / const.e
needed = kT * np.log(attempt_rate * load_time)


def crossings(load):
    def excess(d):
        return stress(d, W, l) - load
    return brentq(excess, 0, l), brentq(excess, l, 60 * l)


def barrier(load):
    start, top = crossings(load)
    rise = energy(top, W, l) - energy(start, W, l) - load * (top - start)
    return rise * bond_area * to_eV


thermal = brentq(lambda s: barrier(s) - needed, 0.01 * peak, 0.9999 * peak)
start, top = crossings(thermal)
area = quad(lambda d: stress(d, W, l) - thermal, start, top)[0]
assert np.isclose(area * bond_area * to_eV, needed, rtol=1e-6)

# Another curve with the same W and the same initial stiffness
decay = 1 / (np.sqrt(2) * l)


def morse(d):
    return W * (np.exp(-2 * decay * d) - 2 * np.exp(-decay * d))


step = 1e-4
morse_curvature = (morse(step) - 2 * morse(0.0) + morse(-step)) / step**2
assert np.isclose(morse_curvature, W / l**2, rtol=1e-4)
morse_peak = numerical_peak(morse, l)[1]
assert np.isclose(morse_peak, W / (2 * np.sqrt(2) * l), rtol=1e-6)

# Scaling length if the interface is as stiff as a crystal layer of an
# assumed spacing; the result depends on that spacing
spacing = 0.25
l_layer = np.sqrt(W * spacing / M)
layer_peak = numerical_peak(lambda d: energy(d, W, l_layer), l_layer)[1]
layer_step = 2e-3 * l_layer
layer_curvature = (energy(layer_step, W, l_layer)
                   - 2 * energy(0.0, W, l_layer)
                   + energy(-layer_step, W, l_layer)) / layer_step**2
assert np.isclose(layer_curvature, M / spacing, rtol=1e-5)

print(f"Work of separation W: {W:.1f} J/m2")
print(f"Scaling length l: {l:.3f} nm")
print(f"Crude estimate W/l: {W / l:.1f} GPa")
for ratio in (0.5, 1, 2, 3, 5):
    print(f"Stress at opening {ratio * l:.3f} nm: "
          f"{stress(ratio * l, W, l):.2f} GPa")
place, height = numerical_peak(lambda d: energy(d, W, l), l)
print(f"Peak found numerically: {height:.3f} GPa at {place:.4f} nm")
print(f"Peak from W/(e l): {peak:.3f} GPa")
print(f"Peak, converted: {peak * 1e9 * 1e-27 / const.e:.1f} eV/nm3")
print(f"Work spent up to the peak: {work_to_peak:.3f} J/m2")
print(f"Same as a share of W: {100 * work_to_peak / W:.1f} %")
print(f"Initial interface stiffness W/l^2: {W / l**2:.0f} GPa/nm")
print(f"Young modulus: {young:.0f} GPa, Poisson ratio: {poisson:.1f}")
print(f"Uniaxial-strain modulus M: {M:.1f} GPa")
print(f"Plane-strain modulus E': {E_plane:.1f} GPa")
print(f"Linear strain peak/M in the wafer: {100 * peak / M:.1f} %")
print(f"Layer thickness where the jump sets in: {h_jump:.2f} nm")
print(f"Stress at the jump, layer of {h_thick:.0f} nm: "
      f"{stress_at_jump:.3f} GPa")
print(f"Half-width of unbonded strip: {half_width:.0f} nm")
print(f"Failure stress with that strip: {griffith:.3f} GPa")
print(f"Ideal peak over that stress: {peak / griffith:.0f}")
print(f"Numerical energy release over W: {release / W:.4f}")
print(f"Half-width where both stresses agree: {flaw_equal:.2f} nm")
print(f"Temperature: {T:.0f} K, kT: {kT:.4f} eV")
print(f"Attempt rate: {attempt_rate:.0e} 1/s, time: {load_time:.0f} s")
print(f"Area per bond: {bond_area:.1f} nm2")
print(f"Separation energy per bond: {W * bond_area * to_eV:.2f} eV")
print(f"Barrier crossed in that time: {needed:.3f} eV")
print(f"Stress where one independent bond lasts that time: {thermal:.2f} GPa")
print(f"Same as a share of the peak: {100 * thermal / peak:.0f} %")
print(f"Peak of the matched Morse curve: {morse_peak:.2f} GPa")
print(f"Its change from the ideal peak: {100 * (morse_peak / peak - 1):.1f} %")
print(f"Assumed layer spacing: {spacing:.2f} nm")
print(f"Layer stiffness M/d0 for that spacing: {M / spacing:.0f} GPa/nm")
print(f"Scaling length for that stiffness: {l_layer:.4f} nm")
print(f"Peak for that scaling length: {layer_peak:.2f} GPa")
print("verified")
```

Output:

```
Work of separation W: 3.0 J/m2
Scaling length l: 0.050 nm
Crude estimate W/l: 60.0 GPa
Stress at opening 0.025 nm: 18.20 GPa
Stress at opening 0.050 nm: 22.07 GPa
Stress at opening 0.100 nm: 16.24 GPa
Stress at opening 0.150 nm: 8.96 GPa
Stress at opening 0.250 nm: 2.02 GPa
Peak found numerically: 22.073 GPa at 0.0500 nm
Peak from W/(e l): 22.073 GPa
Peak, converted: 137.8 eV/nm3
Work spent up to the peak: 0.793 J/m2
Same as a share of W: 26.4 %
Initial interface stiffness W/l^2: 1200 GPa/nm
Young modulus: 150 GPa, Poisson ratio: 0.2
Uniaxial-strain modulus M: 166.7 GPa
Plane-strain modulus E': 156.2 GPa
Linear strain peak/M in the wafer: 13.2 %
Layer thickness where the jump sets in: 1.03 nm
Stress at the jump, layer of 1000 nm: 22.073 GPa
Half-width of unbonded strip: 1000 nm
Failure stress with that strip: 0.386 GPa
Ideal peak over that stress: 57
Numerical energy release over W: 1.0025
Half-width where both stresses agree: 0.31 nm
Temperature: 300 K, kT: 0.0259 eV
Attempt rate: 1e+13 1/s, time: 1 s
Area per bond: 0.1 nm2
Separation energy per bond: 1.87 eV
Barrier crossed in that time: 0.774 eV
Stress where one independent bond lasts that time: 7.97 GPa
Same as a share of the peak: 36 %
Peak of the matched Morse curve: 21.21 GPa
Its change from the ideal peak: -3.9 %
Assumed layer spacing: 0.25 nm
Layer stiffness M/d0 for that spacing: 667 GPa/nm
Scaling length for that stiffness: 0.0671 nm
Peak for that scaling length: 16.45 GPa
verified
```
